# Landau's Tunnelling Width of a Hydrogenic Exciton Against a Numerical Resonance

**The problem.** An electroabsorption modulator uses an applied field to change the absorption of a semiconductor. In a cold bulk crystal one such effect is that the field pulls the electron and hole of an exciton apart and so broadens the exciton line. Treat the 1s exciton with isotropic parabolic bands, reduced mass $\mu$ and static relative permittivity $\varepsilon$, in a uniform field $\mathcal F$ along $+z$. Neglect spin, phonons and other carriers. The effective atomic units are

$$a^*=\frac{4\pi\varepsilon\varepsilon_0\hbar^2}{\mu e^2},\qquad E^*=\frac{\hbar^2}{\mu a^{*2}},\qquad \mathcal F^*=\frac{E^*}{ea^*},\qquad F=\frac{\mathcal F}{\mathcal F^*}.$$

The exciton Rydberg is $E^*/2$. A decaying level has energy $E=E_r-i\Gamma/2$, so its probability falls as $e^{-\Gamma t}$ when $\hbar=1$. An isolated Lorentzian line has full width $\Gamma$ at half maximum.

## Part (a)

**Question.** Reduce the problem to the relative motion and separate it in parabolic coordinates for a state with no angular momentum about the field.

**Answer.** The field energy is $e\mathcal Fz_e-e\mathcal Fz_h=e\mathcal Fz$, where $z=z_e-z_h$. It does not contain the centre of mass, which therefore moves freely. In effective units the relative Hamiltonian is

$$H=-\tfrac12\nabla^2-\frac1r+Fz .$$

The potential falls towards $z=-\infty$, so the electron escapes that way relative to the hole. Set $\xi=r+z$ and $\eta=r-z$. Then $r=(\xi+\eta)/2$, $z=(\xi-\eta)/2$, and for an axially symmetric function

$$\nabla^2=\frac{4}{\xi+\eta}\left(\partial_\xi\,\xi\,\partial_\xi+\partial_\eta\,\eta\,\partial_\eta\right).$$

Multiply $(H-E)\psi=0$ by $-(\xi+\eta)/2$. The kinetic prefactor becomes $+1$, the Coulomb term becomes $+1$, and the field term becomes $-F(\xi^2-\eta^2)/4$:

$$\left[\partial_\xi\xi\partial_\xi+\partial_\eta\eta\partial_\eta+1+\frac E2(\xi+\eta)-\frac F4(\xi^2-\eta^2)\right]\psi=0 .$$

With $\psi=f(\xi)g(\eta)$ and $\beta_1+\beta_2=1$ this splits into

$$(\xi f')'+\left(\tfrac12E\xi-\tfrac14F\xi^2+\beta_1\right)f=0,$$
$$(\eta g')'+\left(\tfrac12E\eta+\tfrac14F\eta^2+\beta_2\right)g=0 .$$

The field confines the motion in $\xi$ and opens the motion in $\eta$.

## Part (b)

**Question.** Derive the leading width as $F\to0$, keeping the barrier integral general enough to allow for a shifted level.

**Answer.** Put $g=\eta^{-1/2}\chi$. Then $\eta g'=\eta^{1/2}\chi'-\tfrac12\eta^{-1/2}\chi$. On differentiating again the terms in $\chi'$ cancel, leaving $(\eta g')'=\sqrt\eta\,[\chi''+\chi/(4\eta^2)]$. Writing $E=-\kappa^2/2$, one finds

$$\chi''+p^2\chi=0,\qquad p^2=-\frac{\kappa^2}{4}+\frac{\beta_2}{\eta}+\frac1{4\eta^2}+\frac{F\eta}{4}.$$

Inside the barrier let $q=\sqrt{\kappa^2-F\eta}$. To first order in $1/\eta$, $|p|\simeq q/2-\beta_2/(\eta q)$. Start at a point $\eta_0$ with $1\ll\eta_0\ll F^{-1/2}$. The first integral is

$$\int_{\eta_0}^{\kappa^2/F}q\,d\eta=\frac{2}{3F}(\kappa^2-F\eta_0)^{3/2}\simeq\frac{2\kappa^3}{3F}-\kappa\eta_0 ,$$

where the first neglected term is of order $F\eta_0^2$. For the second, use $\eta=(\kappa^2-q^2)/F$ and $d\eta=-2q\,dq/F$:

$$\int\frac{d\eta}{\eta q}=\int_0^{q_0}\frac{2\,dq}{\kappa^2-q^2}=\frac1\kappa\ln\frac{\kappa+q_0}{\kappa-q_0}\simeq\frac1\kappa\ln\frac{4\kappa^2}{F\eta_0},$$

because $q_0\simeq\kappa-F\eta_0/(2\kappa)$. Hence

$$e^{-2\int|p|d\eta}\simeq e^{\kappa\eta_0-2\kappa^3/(3F)}\left(\frac{4\kappa^2}{F\eta_0}\right)^{2\beta_2/\kappa}. \qquad (1)$$

Quadrature of the full $|p|$ at $F=10^{-6}$ and $\eta_0=100$, for $(\kappa,\beta_2)=(1,0.5)$ and $(1.03,0.45)$, gives exponents within 0.008 of (1).

Now take the unperturbed state, $\kappa=1$, $\beta_2=\tfrac12$ and $\psi=e^{-(\xi+\eta)/2}/\sqrt\pi$. Let $\chi$ from here on include the $\xi$ factor, so that $\chi=\sqrt\eta\,\psi$. At $\eta_0$,

$$|\chi|^2=\frac{\eta_0}{\pi}e^{-\xi-\eta_0},\qquad |p|\simeq\tfrac12 .$$

At the outer turning point the outgoing wave is the Airy combination $\mathrm{Bi}+i\,\mathrm{Ai}$. Its amplitudes on the two sides match with coefficient one, so $|p||\chi|^2$ outside equals its value at $\eta_0$ times (1):

$$p|\chi|^2=\frac{\eta_0}{2\pi}e^{-\xi-\eta_0}\,e^{\eta_0-2/(3F)}\frac{4}{F\eta_0}=\frac{2}{\pi F}e^{-\xi-2/(3F)} .$$

The arbitrary point $\eta_0$ has cancelled. Far out, $\partial\eta/\partial z\simeq-2$, so the escape speed is $2p$. Since the squared distance from the axis is $\xi\eta$, the area element at fixed $\eta$ is $\pi\eta\,d\xi$. The escaping flux is

$$\Gamma_L=\int_0^\infty\frac{|\chi|^2}{\eta}(2p)(\pi\eta)\,d\xi=\int_0^\infty\frac4F e^{-\xi-2/(3F)}d\xi=\frac4F e^{-2/(3F)} .$$

This is Landau's width. Its derivation needs $F^{-1/2}\gg1$. At $F=0.1$ that number is only 3.2, which leaves almost no room for the matching point.

## Part (c)

**Question.** Formulate the resonance condition without a weak-field approximation. Evaluate it at $F=0.1$, compare the width with $\Gamma_L$, and examine the weak-field limit.

**Answer.** The solutions regular at the origin are power series. For $f=\sum_kc_k\xi^k$, the coefficient of $\xi^k$ gives

$$(k+1)^2c_{k+1}=-\beta_1c_k-\tfrac12Ec_{k-1}+\tfrac14Fc_{k-2},$$

with $c_0=1$ and coefficients of negative index equal to zero. The series for $g$ follows from $\beta_1\to\beta_2$ and $F\to-F$.

At large $\eta$, $p\simeq\sqrt{F\eta}/2$, so the dominant outgoing factor is $\exp(i\sqrt F\,\eta^{3/2}/3)$. On the ray $\eta=se^{i\pi/3}$ we have $\eta^{3/2}=is^{3/2}$. The outgoing wave then decays while the incoming wave grows. The resonance is therefore found from

$$f(R)=0,\qquad g(Re^{i\pi/3})=0,\qquad R\text{ large},$$

two equations for the complex unknowns $E$ and $\beta_1$. Newton's method gives, at $F=0.1$,

$$E_r=-0.527418,\qquad\Gamma=0.014538 .$$

A second calculation does not separate the variables. It replaces $r$ by $re^{i\theta}$ in $H$ and diagonalizes in a spherical basis. With $\theta=0.45$ its complex energy differs from the parabolic one by $4.7\times10^{-10}$, and changing $\theta$ to 0.60 moves it by $1.1\times10^{-12}$.

Landau's formula gives $\Gamma_L=40\,e^{-6.6667}=0.050905$, hence

$$\frac{\Gamma_L}{\Gamma}=\frac{0.050905}{0.014538}=3.50 .$$

The asymptotic formula overestimates the width more than threefold.

For weaker fields, $\Gamma/\Gamma_L$ is 0.83066, 0.75131 and 0.67374 at $F=0.02$, 0.03 and 0.04. The parabola through these points has the value at $F=0$

$$6(0.83066)-8(0.75131)+3(0.67374)=0.995 ,$$

consistent with the required limit of one. The formula is thus sound as a limit, but at $F=0.02$ it is already about 20% above the numerical width.

The definition of the atomic field matters. If it were built from the Rydberg, as $E^*/(2ea^*)$, one tenth of it would be $F=0.05$, where the ratio is 1.68.

## Part (d)

**Question.** How much of the discrepancy can be assigned to the changed barrier factor (1)?

**Answer.** Two inputs of (1) change with the field. First, the level deepens: $\kappa=\sqrt{-2E_r}=1.02705$. Secondly, $\beta_2$ falls. To first order at fixed $E=-\tfrac12$, the confining term raises $\beta_1$ by its mean value in $f=e^{-\xi/2}$:

$$\delta\beta_1=\frac F4\int_0^\infty\xi^2e^{-\xi}d\xi=\frac F2 .$$

Thus $\beta_2\simeq\tfrac12-F/2=0.45$ at $F=0.1$. The numerical solution gives a real part of 0.446.

For these real values the inner tail varies as $|\chi|^2\propto\eta_0^{2\beta_2/\kappa}e^{-\kappa\eta_0}$, which cancels the $\eta_0$ dependence of (1). Keep the other prefactors at their unperturbed values and compare the parts of (1) that do not contain $\eta_0$. The deeper level then lowers the exponential by the factor

$$\exp\left[\frac{2(\kappa^3-1)}{3F}\right]=1.743,$$

and the power of $4/F$ is lowered by

$$\frac{4/F}{(4\kappa^2/F)^{2\beta_2/\kappa}}=1.550 .$$

Together they reduce Landau's width to 0.0188, still 30% above the numerical value. The full ratio is $1.743\times1.550\times1.296=3.50$.

This split is bookkeeping. The remainder 1.296 is the net effect of inner normalization and further semiclassical terms, which need not share one sign. For example, the next terms in the expansion of $|p|$ are $-1/(4\eta^2q)-\beta_2^2/(\eta^2q^3)$. They lower the barrier and, taken alone, increase tunnelling. At weak field they cancel the leading part of the second factor. That factor behaves as $1+F\ln(4/F)$. With $\kappa=1$, $\beta_2=\tfrac12$, $1/q\simeq1+F\eta/2$ and $1/q^3\simeq1+3F\eta/2$, the two terms contain $-F/(8\eta)-3F/(8\eta)=-F/(2\eta)$, which lowers $2\int|p|\,d\eta$ by $F\ln(1/F)$. The true $\Gamma/\Gamma_L$ therefore has no $F\ln F$ term, and correcting (1) alone is not a consistent first-order theory. At $F=0.02$ the two factors are 1.095 and 1.115 against a full ratio of 1.204, so they overshoot and the remainder is 0.986. The factor 1.550 also contains $\kappa$; changing $\beta_2$ alone in it would give 1.49. It is not a separately observable contribution of $\beta_2$.

## Part (e)

**Question.** Take $\mu=0.06$ electron masses and $\varepsilon=13$, round values in the rough regime of bulk GaAs. Convert the result to laboratory units and judge whether the model describes a working modulator.

**Answer.** The definitions give $a^*=11.466$ nm and $E^*=9.661$ meV, so the exciton Rydberg is 4.83 meV. The atomic field is

$$\mathcal F^*=\frac{9.661\ \mathrm{mV}}{11.466\ \mathrm{nm}}=0.8426\ \mathrm{mV/nm}=8.426\ \mathrm{kV/cm},$$

and the applied field is 0.843 kV/cm. The widths are

$$\Gamma=0.014538\times9.661\ \mathrm{meV}=0.140\ \mathrm{meV},$$
$$\Gamma_L=0.050905\times9.661\ \mathrm{meV}=0.492\ \mathrm{meV}.$$

The corresponding lifetimes $\hbar/\Gamma$ are 4.7 ps and 1.3 ps. Landau's formula would make the exciton appear to dissociate 3.5 times too fast.

Consider a modulator meant to run near room temperature at some tens of kV/cm. The field here is far below that range, and at room temperature phonon broadening would hide the calculated width. Take a rough phonon energy $E_p=36$ meV and a rough coupling of 7 meV, and estimate the optical-phonon width as the coupling times the phonon occupation $1/(e^{E_p/k_BT}-1)$. At 300 K this gives 2.3 meV, about 16 times $\Gamma$. The coupling is uncertain by a factor of two or more and 7 meV is at the low end: adding the Fröhlich absorption rates of a free electron and a free heavy hole at rest gives about 17 meV. The thermal energy, 25.9 meV, also far exceeds the Rydberg. At 10 K this phonon contribution is negligible and the thermal energy is 0.86 meV, but other sources of linewidth remain outside the estimate.

Even in a cold sample, the hole mass matters. Keep the applied field and $\varepsilon$ fixed, and take rough masses of 0.067 for the electron, 0.35 for the heavy hole and 0.08 for the light hole. Separate hydrogenic calculations give 0.22 meV for the heavy hole and 1.3 meV for the light hole. The light-hole value is nine times that of the round-parameter model, a larger change than Landau's error. At the light-hole scaled field of 0.27 no barrier is left in $p^2$ and $\Gamma$ is 44% of that Rydberg, so 1.3 meV is the width of the pole, not of an isolated Lorentzian line. In unstrained bulk GaAs the two hole bands are degenerate and do not form separate hydrogenic excitons. To leading order the reduced mass follows from the mean inverse hole mass, which gives $\mu=0.044$ and a width of 0.72 meV for these masses. A Rydberg of 4.2 meV with $\varepsilon=12.5$ gives 0.39 meV. Valence-band mixing, absent here, would alter these values further.

Field uniformity is a further condition. In the simple barrier the exit lies at $\eta=1/F$, or $|z|=a^*/(2F)=57$ nm. With the computed $\kappa$ and $\beta_2$ the outer zero of $p^2$ is at $\eta=8.2$, or 47 nm, so the field change quoted next for 57 nm is about 20% high. Fully depleted, uncompensated doping of $10^{14}\ \mathrm{cm^{-3}}$ changes the field by 0.080 kV/cm over this distance, about 9% of the applied field. Since $d\ln\Gamma/d\ln F=4.4$ at fixed material parameters, a uniform field change of that size would shift the width by about 40% in the linear estimate. Over 1000 nm the field would change by 1.39 kV/cm, more than the applied field itself. If the same density of carriers were free at 10 K, their Debye length of 79 nm would be comparable with the exit distance, so screening could not be dismissed.

Two other omissions are small or moderate. For two symmetric bands with a rough gap $E_g=1.5$ eV, the interband tunnelling exponent $\pi\sqrt{\mu}\,E_g^{3/2}/(2\hbar e\mathcal F)$ is about $3\times10^4$, so that process is negligible at this field. The Rydberg is 13% of the phonon energy, so static screening is an approximation of moderate quality. The 0.140 meV width is thus a benchmark for the hydrogenic model with these round parameters. It is not a device prediction, and with masses closer to bulk GaAs the same model gives a width about three to five times larger at this field. The numerical output below gives the remaining digits and inputs.

## Computed results

```
Scaled field F: 0.100 effective a.u.
Resonance position Er: -0.52741818 effective a.u.
Numerical width Gamma: 0.01453811 effective a.u.
Landau width: 0.05090535 effective a.u.
Landau/numerical width at F=0.1: 3.5015
Spherical-basis Er: -0.52741818 effective a.u.
Spherical-basis width: 0.01453811 effective a.u.
Difference of the two methods: 4.7e-10 a.u.
Change with rotation angle: 1.1e-12 a.u.
Numerical/Landau width at F=0.02: 0.83066
Numerical/Landau width at F=0.03: 0.75131
Numerical/Landau width at F=0.04: 0.67374
Numerical/Landau extrapolated to F=0: 0.9947
Numerical width at F=0.05: 7.7184e-05 effective a.u.
Landau/numerical width at F=0.05: 1.6787
Largest barrier-action error: 0.0075
kappa at F=0.1: 1.02705 effective a.u.
Real part of beta2 at F=0.1: 0.44609
Excess factor from deeper level: 1.743
Excess factor from barrier power: 1.550
Remaining excess factor: 1.296
Width with both barrier corrections: 0.01884 a.u.
Input reduced mass: 0.060 electron masses
Input relative permittivity: 13.0
Exciton Bohr radius: 11.466 nm
Effective energy unit: 9.6608 meV
Exciton Rydberg: 4.8304 meV
Effective atomic field: 8.4260 kV/cm
Applied field: 0.8426 kV/cm
Numerical width: 0.1405 meV
Landau width: 0.4918 meV
Numerical lifetime: 4.686 ps
Landau lifetime: 1.338 ps
Rough phonon energy: 36 meV; coupling: 7 meV
At 10 K: thermal energy 0.862 meV; optical-phonon width 5.03e-18 meV
At 300 K: thermal energy 25.852 meV; optical-phonon width 2.31e+00 meV
Rough masses e, heavy h, light h: 0.067, 0.35, 0.08 electron masses
heavy hole: reduced mass 0.0562 m_e; scaled field 0.1138; width 0.2236 meV
light hole: reduced mass 0.0365 m_e; scaled field 0.2708; width 1.2861 meV
Sensitivity dln(Gamma)/dln(F): 4.445
Rough residual doping: 1.0e+14 cm^-3
Simple barrier exit distance: 57.33 nm
Field change over exit distance: 0.0798 kV/cm
Field change over 1000 nm: 1.392 kV/cm
Debye length if carriers are free at 10 K: 78.7 nm
Carrier density times Bohr radius cubed: 1.51e-04
Rydberg/phonon energy: 0.134
Rough band gap: 1.50 eV
Rydberg/band gap: 0.00322
Interband tunnelling exponent: 3.039e+04
```
